# Spreading of a Carrier on a Chain with Random Forces: verification in Python

```python
# RESULT UNDER TEST: a carrier on a chain with independent zero-mean energy
# steps of rms sigma moves a distance of scale
#     ell(t) = a * (kT/sigma)^2 * ln(nu t)^2,
# with landscape averages <|x|> = (5/6) ell and <x^2> = (61/45) ell^2.
# a: site spacing; nu: hop rate on a flat chain; kT: thermal energy.
# Hop rates are nu*exp(-(energy change)/(2 kT)).
# Inside the tests energies are in kT, times in 1/nu, distances in sites.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

rng = np.random.default_rng(2024)


def occupation(steps, time, substeps=8):
    """Site probabilities for a start at the centre, one column per landscape.

    Implicit time steps; the elimination only adds positive numbers, so no
    accuracy is lost at huge times. Equal implicit steps amount to a
    gamma-distributed time of mean `time`, a smear of about
    1/sqrt(substeps) in its logarithm.
    """
    tau = time / substeps
    up = tau * np.exp(-steps / 2)
    down = tau * np.exp(steps / 2)
    bonds, samples = steps.shape
    pivot = np.empty((bonds + 1, samples))
    loss = np.ones(samples)
    pivot[0] = loss + up[0]
    for i in range(1, bonds + 1):
        loss = 1 + down[i - 1] * loss / pivot[i - 1]
        pivot[i] = loss + up[i] if i < bonds else loss
    inverse = 1 / pivot
    up *= inverse[:-1]
    prob = np.zeros((bonds + 1, samples))
    prob[bonds // 2] = 1
    for _ in range(substeps):
        for i in range(1, bonds + 1):
            prob[i] += up[i - 1] * prob[i - 1]
        prob[bonds] *= inverse[bonds]
        for i in range(bonds - 1, -1, -1):
            prob[i] = (prob[i] + down[i] * prob[i + 1]) * inverse[i]
    return prob


def central(steps, half):
    middle = steps.shape[0] // 2
    return steps[middle - half:middle + half]


def positions(prob):
    return np.arange(prob.shape[0]) - prob.shape[0] // 2


def valley_bottom(energy, barrier):
    """Lower end of the stretch, between extrema kept at this barrier,
    that contains the central site; returned relative to that site."""
    sites, samples = energy.shape
    origin = sites // 2
    sense = np.ones(samples)
    best = energy[0].astype(float)
    place = np.zeros(samples, dtype=int)
    previous = np.zeros(samples, dtype=int)
    bottom = np.full(samples, -1)
    for i in range(1, sites):
        value = sense * energy[i]
        better = value > best
        best = np.where(better, value, best)
        place = np.where(better, i, place)
        j = np.flatnonzero(best - value >= barrier)
        if j.size:
            new = j[(place[j] >= origin) & (bottom[j] < 0)]
            bottom[new] = np.where(sense[new] < 0, place[new], previous[new])
            previous[j] = place[j]
            place[j] = i
            sense[j] *= -1
            best[j] = sense[j] * energy[i][j]
    fallback = np.where(sense < 0, place, previous)
    return np.where(bottom < 0, fallback, bottom) - origin


# --- The solver against a matrix exponential on a small chain
small = rng.normal(0, 1.0, (8, 1))
rate = np.zeros((9, 9))
for i in range(8):
    rate[i + 1, i] = np.exp(-small[i, 0] / 2)
    rate[i, i + 1] = np.exp(small[i, 0] / 2)
rate -= np.diag(rate.sum(axis=0))
solver_error = np.abs(occupation(small, 5.0, 4000)[:, 0]
                      - expm(5.0 * rate)[:, 4]).max()
assert solver_error < 1e-3

# --- First-passage time: linear solve against the double sum and its bounds
passage_error = 0.0
length = 25
for _ in range(20):
    s = rng.normal(0, 1.5, length)
    u = np.concatenate(([0.0], np.cumsum(s)))
    back = np.zeros((length, length))
    for i in range(length):
        back[i, i] += np.exp(-s[i] / 2)
        if i + 1 < length:
            back[i, i + 1] -= np.exp(-s[i] / 2)
        if i > 0:
            back[i, i] += np.exp(s[i - 1] / 2)
            back[i, i - 1] -= np.exp(s[i - 1] / 2)
    solved = np.linalg.solve(back, np.ones(length))[0]
    saddle = (u[:-1] + u[1:]) / 2
    climbs = np.array([saddle[k] - u[j] for k in range(length)
                       for j in range(k + 1)])
    passage_error = max(passage_error, abs(np.exp(climbs).sum() / solved - 1))
    top = climbs.max()
    assert top <= np.log(solved) <= top + np.log(length * (length + 1) / 2)
assert passage_error < 1e-5

# --- Random walks: barrier growth and the two coefficients
walkers, half_walk, height = 20000, 800, 10
jumps = 2 * rng.integers(0, 2, (2 * half_walk, walkers), dtype=np.int8) - 1
walk = np.zeros((2 * half_walk + 1, walkers), dtype=np.int16)
np.cumsum(jumps, axis=0, dtype=np.int16, out=walk[1:])
right = walk[half_walk:]
climb = right - np.minimum.accumulate(right, axis=0)
climb_200 = climb[:201].max(axis=0).mean()
climb_800 = climb.max(axis=0).mean()
assert abs(climb_800 / climb_200 - 2) < 0.1
bottom = valley_bottom(walk, height)
# On a lattice with unit steps the mean exit time is height*(height+1).
lattice_scale = height * (height + 1)
mean_coefficient = np.abs(bottom).mean() / lattice_scale
square_coefficient = (bottom.astype(float)**2).mean() / lattice_scale**2
assert abs(mean_coefficient / (5 / 6) - 1) < 0.04
assert abs(square_coefficient / (61 / 45) - 1) < 0.08
del jumps, walk, right, climb

# --- Master equation: growth law for two step laws, and valley occupation
sigma_test = 2.0
log_times = [20.0, 30.0, 40.0]
mean_abs = {}
near = {20.0: [], 40.0: []}
shuffled = []
for law in ("normal", "two-valued"):
    totals = np.zeros(3)
    for batch in range(2):
        shape = (5000, 1000)
        if law == "normal":
            steps = rng.normal(0, sigma_test, shape)
        else:
            steps = sigma_test * (2.0 * rng.integers(0, 2, shape) - 1)
        for n, log_time in enumerate(log_times):
            scale = (log_time / sigma_test)**2
            part = central(steps, int(6 * scale) + 100)
            prob = occupation(part, np.exp(log_time))
            assert np.abs(prob.sum(axis=0) - 1).max() < 1e-8
            x = positions(prob)
            totals[n] += (np.abs(x) @ prob).mean() / 2
            if law == "normal" and batch == 0 and log_time in near:
                energy = np.vstack((np.zeros(part.shape[1]),
                                    np.cumsum(part, axis=0)))
                low = valley_bottom(energy, log_time)
                close = np.abs(x[:, None] - low) <= 0.1 * scale
                near[log_time] = (prob * close).sum(axis=0).mean()
                if log_time == 40.0:
                    other = np.roll(low, 1)
                    close = np.abs(x[:, None] - other) <= 0.1 * scale
                    shuffled = (prob * close).sum(axis=0).mean()
    mean_abs[law] = totals
slope_ratio = {}
for law, values in mean_abs.items():
    slope = (np.sqrt(values[2]) - np.sqrt(values[0])) / 20
    slope_ratio[law] = slope / (np.sqrt(5 / 6) / sigma_test)
    # Tolerance: about 3 percent sampling noise plus finite-time terms.
    assert abs(slope_ratio[law] - 1) < 0.12
assert near[40.0] > 0.5 and near[40.0] > near[20.0] and shuffled < 0.2
del steps, part, prob, energy, close

# --- Contrast: independent site energies give ordinary diffusion
site_steps = np.diff(rng.normal(0, 1.0, (301, 500)), axis=0)
squares = []
for time in (100.0, 400.0):
    prob = occupation(site_steps, time)
    squares.append((positions(prob)**2 @ prob).mean())
site_ratio = squares[1] / squares[0]
assert 3.4 < site_ratio < 4.6

# --- Worked example: stack of polar layers (rough input values)
spacing_nm = 1.0
sigma_ev = 0.05
mobility = 1e-6            # cm^2/Vs
temperature = 300.0        # K
film_nm = 400.0
domain_nm = 1000.0         # lateral radius of a uniform layer
decay_per_nm = 10.0        # fall of hop rate with distance
permittivity = 3.0


def example_scale(kelvin, seconds):
    kt = const.k * kelvin / const.e
    nu = mobility * kt / (spacing_nm * 1e-7)**2
    log_time = np.log(nu * seconds)
    return kt, nu, log_time, spacing_nm * (kt * log_time / sigma_ev)**2


kt_ev, hop_rate, _, _ = example_scale(temperature, 1.0)
ratio = sigma_ev / kt_ev
example_steps = rng.normal(0, ratio, (2000, 2000))
rows = []
for seconds in (1e-3, 1.0, 1e3):
    _, _, log_time, scale = example_scale(temperature, seconds)
    half = int(6 * scale / spacing_nm) + 100
    prob = occupation(central(example_steps, half), hop_rate * seconds)
    x = positions(prob) * spacing_nm
    solved = (np.abs(x) @ prob).mean()
    flat = spacing_nm * np.sqrt(2 * hop_rate * seconds)
    rows.append((seconds, log_time, kt_ev * log_time, scale,
                 5 * scale / 6, solved, flat))
    if seconds == 1.0:
        outside = prob[np.abs(x) > film_nm / 2].sum(axis=0).mean()
for row in rows[1:]:
    # An estimate: an order-one constant beside the logarithm is left out.
    assert 0.5 < row[5] / row[4] < 2.0

_, log_one, barrier_ev, scale_one, mean_one, solved_one, _ = rows[1]
critical_field = barrier_ev / scale_one          # V/nm
drift = {}
for fraction in (0.1, 1.0):
    tilt = fraction * critical_field * spacing_nm / kt_ev
    prob = occupation(central(example_steps, 800) - tilt, hop_rate)
    x = positions(prob)
    drift[fraction] = (x @ prob).mean() / (np.abs(x) @ prob).mean()
assert drift[0.1] < 0.5 < drift[1.0]

# Axial potential of a uniform dipole disc relative to an infinite sheet
kept = 1 - scale_one / np.hypot(scale_one, domain_nm)
disc = quad(lambda r: scale_one * r / (r * r + scale_one**2)**1.5,
            0, domain_nm)[0]
assert abs(disc - kept) < 1e-7
tunnel_reach = spacing_nm + log_one / decay_per_nm
screen_density = (permittivity * const.epsilon_0 * critical_field * 1e9
                  / const.e * 1e-4)
warm_scale = example_scale(350.0, 1.0)[3]

print(f"Solver error against matrix exponential: {solver_error:.1e}")
print(f"First-passage sum, largest relative error: {passage_error:.1e}")
print(f"Mean largest climb, 200 sites: {climb_200:.2f} sigma")
print(f"Mean largest climb, 800 sites: {climb_800:.2f} sigma")
print(f"Climb ratio for fourfold distance: {climb_800 / climb_200:.3f}")
print(f"Walk <|x|> coefficient: {mean_coefficient:.3f} (5/6 = {5/6:.3f})")
print(f"Walk <x^2> coefficient: {square_coefficient:.3f}"
      f" (61/45 = {61/45:.3f})")
print(f"Master-equation tests use sigma/kT = {sigma_test:.1f}")
for law, values in mean_abs.items():
    for log_time, value in zip(log_times, values):
        predicted = 5 / 6 * (log_time / sigma_test)**2
        print(f"{law} steps, ln(nu t) = {log_time:.0f}: <|x|> = {value:.1f}"
              f" sites, leading law {predicted:.1f} sites")
    print(f"{law} steps, slope over predicted: {slope_ratio[law]:.3f}")
print(f"Probability near valley bottom, ln(nu t)=20: {near[20.0]:.3f}")
print(f"Probability near valley bottom, ln(nu t)=40: {near[40.0]:.3f}")
print(f"Same with bottoms of other landscapes: {shuffled:.3f}")
print(f"Independent site energies, <x^2> ratio for 4t: {site_ratio:.2f}")
print(f"Example: spacing {spacing_nm:.1f} nm, rms step {sigma_ev:.3f} eV")
print(f"Mobility {mobility:.1e} cm2/Vs, temperature {temperature:.0f} K")
print(f"kT = {kt_ev:.5f} eV, sigma/kT = {ratio:.3f}")
print(f"Hop rate nu = {hop_rate:.3e} 1/s")
for seconds, log_time, barrier, scale, mean, solved, flat in rows:
    print(f"t = {seconds:g} s: ln(nu t) = {log_time:.2f},"
          f" barrier = {barrier:.3f} eV")
    print(f"  ell = {scale:.1f} nm, (5/6) ell = {mean:.1f} nm")
    print(f"  master equation <|x|> = {solved:.1f} nm,"
          f" flat-chain rms = {flat:.0f} nm")
print(f"Main result at 1 s: ell = {10 * scale_one:.0f} angstrom")
print(f"Critical mean field at 1 s: {10 * critical_field:.4f} MV/cm")
print(f"Critical voltage over {film_nm:.0f} nm film:"
      f" {critical_field * film_nm:.2f} V")
print(f"<x>/<|x|> at 0.1 of critical field: {drift[0.1]:.3f}")
print(f"<x>/<|x|> at critical field: {drift[1.0]:.3f}")
print(f"Rms local field: {10 * sigma_ev / spacing_nm:.2f} MV/cm")
print(f"Hop-rate decay input: {decay_per_nm:.0f} 1/nm")
print(f"Direct tunnelling reach in 1 s: {tunnel_reach:.2f} nm")
print(f"Step kept at distance ell, domain radius {domain_nm:.0f} nm:"
      f" {kept:.3f}")
print(f"Screening sheet density, relative permittivity {permittivity:.0f}:"
      f" {screen_density:.2e} 1/cm2")
print(f"Probability beyond film half-width at 1 s: {outside:.4f}")
print(f"ell at 350 K and 1 s, same mobility: {warm_scale:.1f} nm")
print("checks complete")
```

Output:

```
Solver error against matrix exponential: 1.3e-05
First-passage sum, largest relative error: 5.3e-10
Mean largest climb, 200 sites: 16.76 sigma
Mean largest climb, 800 sites: 34.61 sigma
Climb ratio for fourfold distance: 2.066
Walk <|x|> coefficient: 0.832 (5/6 = 0.833)
Walk <x^2> coefficient: 1.358 (61/45 = 1.356)
Master-equation tests use sigma/kT = 2.0
normal steps, ln(nu t) = 20: <|x|> = 95.4 sites, leading law 83.3 sites
normal steps, ln(nu t) = 30: <|x|> = 204.1 sites, leading law 187.5 sites
normal steps, ln(nu t) = 40: <|x|> = 348.4 sites, leading law 333.3 sites
normal steps, slope over predicted: 0.974
two-valued steps, ln(nu t) = 20: <|x|> = 91.8 sites, leading law 83.3 sites
two-valued steps, ln(nu t) = 30: <|x|> = 197.1 sites, leading law 187.5 sites
two-valued steps, ln(nu t) = 40: <|x|> = 350.9 sites, leading law 333.3 sites
two-valued steps, slope over predicted: 1.002
Probability near valley bottom, ln(nu t)=20: 0.769
Probability near valley bottom, ln(nu t)=40: 0.881
Same with bottoms of other landscapes: 0.050
Independent site energies, <x^2> ratio for 4t: 3.71
Example: spacing 1.0 nm, rms step 0.050 eV
Mobility 1.0e-06 cm2/Vs, temperature 300 K
kT = 0.02585 eV, sigma/kT = 1.934
Hop rate nu = 2.585e+06 1/s
t = 0.001 s: ln(nu t) = 7.86, barrier = 0.203 eV
  ell = 16.5 nm, (5/6) ell = 13.8 nm
  master equation <|x|> = 18.0 nm, flat-chain rms = 72 nm
t = 1 s: ln(nu t) = 14.77, barrier = 0.382 eV
  ell = 58.3 nm, (5/6) ell = 48.6 nm
  master equation <|x|> = 56.8 nm, flat-chain rms = 2274 nm
t = 1000 s: ln(nu t) = 21.67, barrier = 0.560 eV
  ell = 125.6 nm, (5/6) ell = 104.6 nm
  master equation <|x|> = 114.0 nm, flat-chain rms = 71905 nm
Main result at 1 s: ell = 583 angstrom
Critical mean field at 1 s: 0.0655 MV/cm
Critical voltage over 400 nm film: 2.62 V
<x>/<|x|> at 0.1 of critical field: 0.153
<x>/<|x|> at critical field: 0.915
Rms local field: 0.50 MV/cm
Hop-rate decay input: 10 1/nm
Direct tunnelling reach in 1 s: 2.48 nm
Step kept at distance ell, domain radius 1000 nm: 0.942
Screening sheet density, relative permittivity 3: 1.09e+11 1/cm2
Probability beyond film half-width at 1 s: 0.0263
ell at 350 K and 1 s, same mobility: 81.0 nm
checks complete
```
